# Predicting hill-and-valley facets from a convex hull in slope: a numerical check

```python
"""Hill-and-valley faceting from a lower convex hull.

Result under test: a surface of mean slope s0 has least energy equal to the
lower convex envelope of f(s) = gamma(theta)/cos(theta), s = tan(theta).
If s0 lies under a hull edge (s1, s2), the surface splits into facets s1, s2
with projected fractions given by the lever rule.

gamma : surface free energy per true area, J/m^2
theta : tilt from (110) towards (001) in the [1-10] zone, radians
A, B  : components of the capillarity vector along [110] and [001]
stiffness : gamma + gamma'' (second derivative in theta)
The gamma used here is a model with round parameters on an fcc lattice.
"""
import itertools
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.optimize import fsolve, brentq, linprog

deg = np.pi / 180
gamma_background = 3.0
width = 5 * deg
depths = {(1, 1, 1): 0.12, (0, 0, 1): 0.08, (3, 3, 1): 0.05}


def family(indices):
    members = set()
    for perm in itertools.permutations(indices):
        for signs in itertools.product((1, -1), repeat=3):
            members.add(tuple(a * b for a, b in zip(perm, signs)))
    return np.array(sorted(members), float)


normals, weights = [], []
for indices, depth in depths.items():
    members = family(indices)
    normals.append(members / np.linalg.norm(members, axis=1)[:, None])
    weights.append(np.full(len(members), depth))
normals = np.vstack(normals)
weights = np.concatenate(weights)
axis_110 = np.array([1, 1, 0]) / np.sqrt(2)
axis_001 = np.array([0, 0, 1.0])


def normal(theta):
    return (np.multiply.outer(np.cos(theta), axis_110)
            + np.multiply.outer(np.sin(theta), axis_001))


def gamma_3d(n):
    return gamma_background * (1 - np.exp((n @ normals.T - 1) / width**2) @ weights)


def gamma(theta):
    return gamma_3d(normal(theta))


def gamma_derivatives(theta):
    u = normal(theta) @ normals.T
    du = normal(theta + np.pi / 2) @ normals.T
    dimple = np.exp((u - 1) / width**2)
    first = -gamma_background * (dimple * du / width**2) @ weights
    second = -gamma_background * (dimple * (du**2 / width**4 - u / width**2)) @ weights
    return first, second


def stiffness(theta):
    return gamma(theta) + gamma_derivatives(theta)[1]


def capillarity(theta):
    g, dg = gamma(theta), gamma_derivatives(theta)[0]
    return np.array([g * np.cos(theta) - dg * np.sin(theta),
                     dg * np.cos(theta) + g * np.sin(theta)])


def lower_hull(x, y):
    """Indices of the lower convex hull; x must increase."""
    hull = []
    for i in range(len(x)):
        while len(hull) > 1:
            a, b = hull[-2], hull[-1]
            if (x[b] - x[a]) * (y[i] - y[a]) - (y[b] - y[a]) * (x[i] - x[a]) > 0:
                break
            hull.pop()
        hull.append(i)
    return np.array(hull)


def sampled_surface(step, reference=0.0):
    count = int(round(80 * deg / step))
    phi = step * np.arange(-count, count + 1)
    return phi + reference, np.tan(phi), gamma(phi + reference) / np.cos(phi)


def hull_facets(theta0, step, reference=0.0):
    """Facet angles and envelope energy per projected area at theta0."""
    theta, s, f = sampled_surface(step, reference)
    hull = lower_hull(s, f)
    s0 = np.tan(theta0 - reference)
    j = np.searchsorted(s[hull], s0)
    left, right = hull[j - 1], hull[j]
    frac = (s0 - s[left]) / (s[right] - s[left])
    return theta[left], theta[right], (1 - frac) * f[left] + frac * f[right]


def refine(t1, t2):
    solution = fsolve(lambda t: capillarity(t[0]) - capillarity(t[1]),
                      [t1, t2], xtol=1e-13)
    assert np.max(np.abs(capillarity(solution[0]) - capillarity(solution[1]))) < 1e-9
    return solution


# Slope derivatives of f against finite differences
for t in np.array([4.0, 13.0, 19.0, 31.0]) * deg:
    s, h = np.tan(t), 1e-4
    fm, fc, fp = [gamma(np.arctan(v)) / np.cos(np.arctan(v)) for v in (s - h, s, s + h)]
    assert abs((fp - fm) / (2 * h) - capillarity(t)[1]) < 1e-4
    assert abs((fp - 2 * fc + fm) / h**2 - stiffness(t) * np.cos(t)**3) < 1e-2

# Small ripple: quadrature of the true surface energy against stiffness
ripple = 1e-3 * np.cos(2 * np.pi * np.arange(400) / 400)
for t in np.array([4.0, 13.0]) * deg:
    cost = np.mean(gamma(t + np.arctan(ripple)) * np.sqrt(1 + ripple**2)) - gamma(t)
    assert abs(cost / (1e-6 / 4) / stiffness(t) - 1) < 2e-3

# Cusped surface: coexistence of the cusp with slope c/(2g)
s_line = np.linspace(-1, 1, 2001)
b_step, c_attr, g_rep = 0.3, 0.5, 0.4
f_cusp = 1 + b_step * abs(s_line) - c_attr * s_line**2 + g_rep * abs(s_line)**3
hull = lower_hull(s_line, f_cusp)
j = np.searchsorted(s_line[hull], 0.3)
assert abs(s_line[hull[j - 1]]) < 1.1e-3
assert abs(s_line[hull[j]] - c_attr / (2 * g_rep)) < 1.1e-3

# Positive broken-bond energies give a convex f: nothing is gained by faceting
bonds = family((1, 1, 0))
t_line = np.linspace(-80, 80, 1601) * deg
f_bond = np.abs(normal(t_line) @ bonds.T).sum(axis=1) / np.cos(t_line)
hull = lower_hull(np.tan(t_line), f_bond)
envelope = np.interp(np.tan(t_line), np.tan(t_line[hull]), f_bond[hull])
assert np.max(np.abs(f_bond - envelope)) < 1e-10

# Nearly uniform set of normals over the whole sphere
count = 60000
index = np.arange(count) + 0.5
z = 1 - 2 * index / count
azimuth = np.pi * (1 + np.sqrt(5)) * index
sphere = np.column_stack([np.sqrt(1 - z**2) * np.cos(azimuth),
                          np.sqrt(1 - z**2) * np.sin(azimuth), z])
gamma_sphere = gamma_3d(sphere)

step = 0.05 * deg
theta_331 = np.arctan(np.sqrt(2) / 6)
theta_111 = np.arctan(1 / np.sqrt(2))
print("MODEL")
print(f"background gamma {gamma_background:.2f} J/m^2, width {width/deg:.1f} deg")
for indices, depth in depths.items():
    print(f"relative depth at {indices}: {depth:.2f}")
print(f"gamma(110) {gamma(0.0):.4f}, gamma(331) {gamma(theta_331):.4f} J/m^2")
print(f"gamma(111) {gamma(theta_111):.4f}, gamma(001) {gamma(np.pi/2):.4f} J/m^2")
print(f"tilt of (331) {theta_331/deg:.2f} deg, of (111) {theta_111/deg:.2f} deg")
print(f"gamma(331)/gamma(110) {gamma(theta_331)/gamma(0.0):.4f}; "
      f"cos(tilt) {np.cos(theta_331):.4f}")

theta, s, f = sampled_surface(step)
hull = lower_hull(s, f)
discarded = 0
print("HULL EDGES at positive tilt or across (110), grid 0.05 deg")
for i, j in zip(hull[:-1], hull[1:]):
    if j - i > 1:
        if i == 0 or j == len(s) - 1:
            discarded += 1
        elif theta[j] > 0:
            print(f"edge from {theta[i]/deg:.2f} to {theta[j]/deg:.2f} deg")
print(f"edges at ends of range, discarded: {discarded}")

results = {}
for name, theta0 in (("(110) + 4 deg", 4 * deg), ("(221)", np.arcsin(1 / 3))):
    h1, h2, hull_energy = hull_facets(theta0, step)
    t1, t2 = refine(h1, h2)
    assert abs(t1 - h1) < step and abs(t2 - h2) < step
    A, B = capillarity(t1)
    s0, s1, s2 = np.tan([theta0, t1, t2])
    exact_envelope = A + B * s0

    # Exhaustive search over every pair of slopes on either side of s0
    left, right = s < s0, s > s0
    frac = (s0 - s[left])[:, None] / (s[right][None, :] - s[left][:, None])
    chords = (1 - frac) * f[left][:, None] + frac * f[right][None, :]
    assert abs(chords.min() - hull_energy) < 1e-11

    # Sampling error against the curvature bound
    errors = []
    for coarse in (0.5 * deg, 0.2 * deg, 0.05 * deg):
        error = hull_facets(theta0, coarse)[2] - exact_envelope
        bound = max(stiffness(t) * np.cos(t)**3 * (coarse / np.cos(t)**2)**2 / 8
                    for t in (t1, t2))
        assert -1e-10 < error < 1.2 * bound + 1e-10
        errors.append(error)

    # Same facets when slopes are measured from (111)
    r1, r2, r_energy = hull_facets(theta0, step, theta_111)
    assert abs(r1 - t1) < 1.5 * step and abs(r2 - t2) < 1.5 * step
    assert abs(r_energy * np.cos(theta0 - theta_111)
               - exact_envelope * np.cos(theta0)) < 1e-4

    # Lever rule against closure of the facet area vectors
    lam2 = (s0 - s1) / (s2 - s1)
    lam1 = 1 - lam2
    a1, a2 = np.cos(theta0) * np.array([lam1 / np.cos(t1), lam2 / np.cos(t2)])
    closure = np.linalg.solve([[np.cos(t1), np.cos(t2)], [np.sin(t1), np.sin(t2)]],
                              [np.cos(theta0), np.sin(theta0)])
    assert np.allclose([a1, a2], closure, atol=1e-12)

    # Facets outside the zone: bound on the sphere and linear program
    energy = exact_envelope * np.cos(theta0)
    gain = gamma(theta0) - energy
    xi = A * axis_110 + B * axis_001
    assert np.min(gamma_sphere - sphere @ xi) > -1e-9
    program = linprog(gamma_sphere, A_eq=sphere.T, b_eq=normal(theta0),
                      bounds=(0, None), method="highs")
    assert program.status == 0
    assert -1e-6 < program.fun - energy < 0.15 * gain

    print(f"SURFACE {name}: tilt {theta0/deg:.3f} deg, slope {s0:.4f}")
    print(f"facet tilts {t1/deg:.3f}, {t2/deg:.3f} deg")
    print(f"facet slopes {s1:.4f}, {s2:.4f}")
    print(f"facet gammas {gamma(t1):.4f}, {gamma(t2):.4f} J/m^2")
    print(f"common A {A:.4f}, B {B:.4f} J/m^2")
    print(f"projected fractions {lam1:.4f}, {lam2:.4f}")
    print(f"true-area fractions {a1/(a1+a2):.4f}, {a2/(a1+a2):.4f}")
    print(f"true area per mean-plane area {a1+a2:.4f}")
    print(f"flat {gamma(theta0):.4f}, faceted {energy:.4f}, gain {gain:.4f} J/m^2")
    print(f"stiffness when flat {stiffness(theta0):.3f} J/m^2")
    print("hull error, grid 0.5/0.2/0.05 deg: "
          + ", ".join(f"{v:.1e}" for v in errors) + " J/m^2")
    print(f"3D program minus two-facet energy {program.fun-energy:.1e} J/m^2")
    results[name] = (theta0, t1, t2, a1, gain)

theta0, t1, t2, a1, gain = results["(110) + 4 deg"]
assert stiffness(theta0) < 0 < stiffness(t2)
spinodal = brentq(stiffness, theta0, t2)
s_cusp = np.tan(theta_331)
print(f"unstable up to {spinodal/deg:.2f} deg, then metastable to {t2/deg:.2f} deg")
print("with facets exactly at the cusps, projected fraction of (331): "
      f"{(np.tan(theta0)+s_cusp)/(2*s_cusp):.4f}")

# Neglected effects for the miscut (110) film, rough typical parameters
period, film, lattice = 20e-9, 20e-9, 0.384e-9
edge_energy, surface_stress, core = 1e-10, 3.0, 0.3e-9
young, poisson = 530e9, 0.26
diffusion_prefactor, barrier = 1e-6, 2.0
T_anneal, T_use = 1000.0, 400.0

base_fraction = a1 * np.cos(t1 - theta0)
order = np.arange(1, 100001)
direct = (-np.log(core) - 2 * np.log(order * period).sum()
          + np.log(base_fraction * period)
          + np.log((order + base_fraction) * period).sum()
          + np.log((order - base_fraction) * period).sum())
log_factor = np.log(period * np.sin(np.pi * base_fraction) / (np.pi * core))
assert abs(direct - log_factor) < 1e-4
line_force = 2 * surface_stress * np.sin((t2 - t1) / 2)
elastic = (2 * (1 - poisson**2) / (np.pi * young) * line_force**2
           * log_factor / period)
edge_cost = 2 * edge_energy / period
cell_area = lattice**2 / np.sqrt(2)
cot_sum = 1 / np.tan(theta0 - t1) + 1 / np.tan(t2 - theta0)
atom_volume = lattice**3 / 4


def growth_time(temperature):
    diffusivity = diffusion_prefactor * np.exp(-barrier * e_charge / (k_B * temperature))
    mobility = diffusivity * atom_volume**(4 / 3) / (k_B * temperature)
    return 1 / (mobility * abs(stiffness(theta0)) * (2 * np.pi / period)**4)


print("NEGLECTED EFFECTS, miscut (110), rough parameters")
print(f"period {period*1e9:.0f} nm, film {film*1e9:.0f} nm, lattice {lattice*1e9:.3f} nm")
print(f"edge energy {edge_energy:.1e} J/m, surface stress {surface_stress:.1f} N/m")
print(f"Young {young/1e9:.0f} GPa, Poisson {poisson:.2f}, core {core*1e9:.1f} nm")
print(f"edge cost {edge_cost:.4f} J/m^2; "
      f"smallest useful period {2*edge_energy/gain*1e9:.2f} nm")
print(f"elastic relaxation from surface stress alone {elastic:.1e} J/m^2")
print(f"gain per (110) cell {gain*cell_area/e_charge:.4f} eV")
print(f"cancelling entropy at {T_anneal:.0f} K: "
      f"{gain*cell_area/(k_B*T_anneal):.3f} k_B per cell")
print(f"ridge height {period/cot_sum*1e9:.2f} nm")
print(f"valleys reach substrate at period {2*film*cot_sum*1e9:.0f} nm")
print(f"diffusion prefactor {diffusion_prefactor:.0e} m^2/s, barrier {barrier:.1f} eV")
print(f"small-ripple growth time {growth_time(T_anneal):.1e} s at {T_anneal:.0f} K, "
      f"{growth_time(T_use):.1e} s at {T_use:.0f} K")
print("all good")
```

It prints:

```
MODEL
background gamma 3.00 J/m^2, width 5.0 deg
relative depth at (1, 1, 1): 0.12
relative depth at (0, 0, 1): 0.08
relative depth at (3, 3, 1): 0.05
gamma(110) 2.9910, gamma(331) 2.8500 J/m^2
gamma(111) 2.6400, gamma(001) 2.7600 J/m^2
tilt of (331) 13.26 deg, of (111) 35.26 deg
gamma(331)/gamma(110) 0.9529; cos(tilt) 0.9733
HULL EDGES at positive tilt or across (110), grid 0.05 deg
edge from -11.45 to 11.45 deg
edge from 13.15 to 33.95 deg
edge from 37.05 to 64.50 deg
edges at ends of range, discarded: 2
SURFACE (110) + 4 deg: tilt 4.000 deg, slope 0.0699
facet tilts -11.464, 11.464 deg
facet slopes -0.2028, 0.2028
facet gammas 2.8594, 2.8594 J/m^2
common A 2.9176, B -0.0000 J/m^2
projected fractions 0.3276, 0.6724
true-area fractions 0.3276, 0.6724
true area per mean-plane area 1.0179
flat 2.9725, faceted 2.9105, gain 0.0620 J/m^2
stiffness when flat -6.176 J/m^2
hull error, grid 0.5/0.2/0.05 deg: 3.9e-06, 1.2e-05, 5.4e-07 J/m^2
3D program minus two-facet energy 7.7e-04 J/m^2
SURFACE (221): tilt 19.471 deg, slope 0.3536
facet tilts 13.165, 33.953 deg
facet slopes 0.2339, 0.6733
facet gammas 2.8500, 2.6521 J/m^2
common A 2.7830, B 0.6152 J/m^2
projected fractions 0.7277, 0.2723
true-area fractions 0.6948, 0.3052
true area per mean-plane area 1.0141
flat 2.9280, faceted 2.8289, gain 0.0991 J/m^2
stiffness when flat -4.926 J/m^2
hull error, grid 0.5/0.2/0.05 deg: 7.4e-05, 8.1e-06, 5.9e-07 J/m^2
3D program minus two-facet energy 5.5e-04 J/m^2
unstable up to 7.62 deg, then metastable to 11.46 deg
with facets exactly at the cusps, projected fraction of (331): 0.6483
NEGLECTED EFFECTS, miscut (110), rough parameters
period 20 nm, film 20 nm, lattice 0.384 nm
edge energy 1.0e-10 J/m, surface stress 3.0 N/m
Young 530 GPa, Poisson 0.26, core 0.3 nm
edge cost 0.0100 J/m^2; smallest useful period 3.22 nm
elastic relaxation from surface stress alone 2.3e-04 J/m^2
gain per (110) cell 0.0404 eV
cancelling entropy at 1000 K: 0.468 k_B per cell
ridge height 1.78 nm
valleys reach substrate at period 450 nm
diffusion prefactor 1e-06 m^2/s, barrier 2.0 eV
small-ripple growth time 8.0e-01 s at 1000 K, 4.2e+14 s at 400 K
all good
```
